# How large is hafnia's high-temperature minimum thermal conductivity?

**Question.** Suppose that every atomic vibration in hafnia, HfO$_2$, passes on its energy after half a period. How much heat can the vibrations still conduct at high temperature, and how does the answer scale with atomic density, sound speed and temperature? Take $8.3\times10^{28}$ atoms per cubic metre, a longitudinal sound speed of 6000 m/s and a transverse sound speed of 3200 m/s.

**Answer.** The estimate rests on three ingredients: how a short-lived vibration carries heat, how many vibrations there are, and how far each one travels. They are taken in turn below, then combined and evaluated.

## Heat carried by short-lived vibrations

Let a vibration have wavevector $\mathbf k$, angular frequency $\omega$, group velocity $\mathbf v$ and lifetime $\tau$. In local equilibrium at temperature $T(x)$ its mean energy is $E_0(T)$. Vibrations arriving from elsewhere bring a slightly different energy $E$, which relaxes towards the local value. In the steady state

$$
v_x\frac{\partial E}{\partial x}=-\frac{E-E_0}{\tau}.
$$

If the temperature changes little over one mean free path, $E$ on the left may be replaced by $E_0$. With the mode heat capacity $C=dE_0/dT$,

$$
E-E_0=-\tau v_x C\frac{dT}{dx}.
$$

The heat flux in a volume $V$ is $J=V^{-1}\sum v_xE$. The part containing $E_0$ vanishes, because $\mathbf k$ and $-\mathbf k$ have equal energies and opposite velocities. What remains is

$$
J=-\frac1V\sum Cv_x^2\tau\,\frac{dT}{dx},
\qquad
\kappa=\frac1V\sum Cv_x^2\tau .
$$

The minus sign says that heat flows towards lower temperature, and $\kappa$ is defined by $J=-\kappa\,dT/dx$. In an isotropic solid the average of $v_x^2$ over directions is $v^2/3$. Writing $\ell=v\tau$ for the mean free path gives

$$
\kappa=\frac1{3V}\sum Cv\ell .
$$

## Counting the vibrations

A solid with $n$ atoms per volume has $3n$ vibrations per volume. The model distributes them equally over one longitudinal and two transverse branches, each with $\omega=v_ik$, where $v_i$ is the sound speed of branch $i$. The optical vibrations are thus represented by the short-wavelength ends of these three branches. This is a drastic simplification for a crystal with several atoms per cell. For monoclinic hafnia, with 12 atoms per cell, the true acoustic modes fill only $k<k_D/12^{1/3}$, with $k_D$ the cutoff defined next, and a share $1-12^{-2/3}\simeq0.81$ of the high-temperature result comes from modes that stand in for optical vibrations while moving at the sound speed. Bent branches and a different transport rule are compared with it below, but separate optical branches are not treated.

In a large periodic box, wavevectors have density $V/(2\pi)^3$. A spherical shell has volume $4\pi k^2dk$, so each branch has $k^2dk/(2\pi^2)$ modes per volume. The cutoff $k_D$ is fixed by requiring $n$ modes:

$$
n=\int_0^{k_D}\frac{k^2}{2\pi^2}\,dk=\frac{k_D^3}{6\pi^2},
\qquad
k_D=(6\pi^2n)^{1/3}.
$$

Here $n$ counts atoms, not HfO$_2$ formula units, since each atom contributes three vibrations.

## The half-period assumption

One period is $2\pi/\omega$, so a lifetime of half a period is $\tau=\pi/\omega$. On a linear branch the path is

$$
\ell=v_i\tau=\frac{\pi v_i}{v_ik}=\frac{\pi}{k}=\frac{\lambda}{2},
$$

half the wavelength $\lambda$. This choice defines the Cahill minimum conductivity. In the relaxation equation $\tau$ is the mean of exponentially distributed free times; flights lasting exactly half a period would give half of the result found below. The half-period choice expresses the idea that a wave which loses its energy faster than it oscillates is hardly a wave. The threshold is a convention: an oscillator with energy lifetime $\pi/\omega$ has quality factor $\omega\tau=\pi$ and is still underdamped. It is not a theorem: the kinetic formula is being used at the edge of its meaning, because a wave packet, which is at least about a wavelength long, is longer than the distance it travels.

## The high-temperature result

A mode's thermal energy, apart from its constant zero-point energy, is

$$
E_0=\frac{\hbar\omega}{e^x-1},\qquad x=\frac{\hbar\omega}{k_BT}.
$$

Since $dx/dT=-x/T$, differentiation gives

$$
C=\frac{\hbar\omega\,e^x}{(e^x-1)^2}\frac{x}{T}
=k_B\frac{x^2e^x}{(e^x-1)^2}.
$$

When $x\ll1$, $e^x-1\simeq x$ and $C\to k_B$. If this holds for every mode, branch $i$ contributes

$$
\kappa_i=\frac{k_Bv_i}{3}\int_0^{k_D}\frac{k^2}{2\pi^2}\frac{\pi}{k}\,dk
=\frac{k_Bv_i}{6\pi}\int_0^{k_D}k\,dk
=\frac{k_Bv_ik_D^2}{12\pi}.
$$

Now insert $k_D^2=(6\pi^2)^{2/3}n^{2/3}$. The numerical factor becomes

$$
\frac{6^{2/3}\pi^{4/3}}{12\pi}
=\frac{6^{2/3}\pi^{1/3}}{2\cdot6}
=\frac12\left(\frac{\pi}{6}\right)^{1/3}.
$$

Adding one longitudinal and two transverse branches yields

$$
\boxed{\kappa_{\min}=\frac12\left(\frac{\pi}{6}\right)^{1/3}
k_Bn^{2/3}(v_L+2v_T)}
$$

For the stated values, $n^{2/3}=1.9028\times10^{19}$ m$^{-2}$, the prefactor is 0.4030 and the speed sum is $6000+2(3200)=12400$ m/s. Therefore

$$
\kappa_{\min}=0.4030\,(1.3806\times10^{-23})
(1.9028\times10^{19})(12400)\ \text{W/m/K}
\simeq1.31\ \text{W/m/K}.
$$

Within this model of three linear branches the answer to the question is about 1.3 W/m/K. The model moves every vibration at the sound speed; the same lifetime rule on flatter branches gives less, 0.43 W/m/K for the bent branches treated below. The longitudinal branch supplies 0.635 W/m/K and the two transverse branches together supply 0.678 W/m/K.

An explicit sum tests the integral and its factors. It uses the 64000 shortest nonzero wavevectors per branch in a periodic box, so it shares the spherical cutoff of the formula (a cubic zone holding the same number of modes gives about 1.29 W/m/K), differentiates the thermal energy numerically, and adds $Cv_x^2\tau$ mode by mode. In the formal classical limit, taken at $10^5$ K, it gives 1.312 W/m/K against 1.313 W/m/K from the formula. That temperature serves to make $x$ small; no solid hafnia exists there.

## How the estimate scales

At fixed density, raising all sound speeds by 10% raises $\kappa_{\min}$ by 10%. Raising $v_L$ alone by 10% raises it by about 5%, because that branch carries about half the total.

At fixed sound speeds, $\kappa_{\min}\propto n^{2/3}$, so a density 10% higher gives a conductivity about 7% higher. The power has a simple origin. The number of modes grows as $n$, while the typical half wavelength shrinks as $n^{-1/3}$. Their product grows as $n^{2/3}$. Counting formula units instead of atoms would divide $n$ by three and reduce the result to 0.63 W/m/K, which is not the quantity defined here.

Temperature drops out of the limit: both $C$ and the assumed path are then independent of it. This is a property of the model with fixed density and speeds. Thermal expansion and softening of the elastic constants would bring back a temperature dependence.

## How hot is high temperature?

Keep the full heat capacity and define the Debye temperature of a branch by $\Theta_i=\hbar v_ik_D/k_B$. In the branch integral set $k=k_BTx/(\hbar v_i)$. Then $k\,dk=k_D^2(T/\Theta_i)^2x\,dx$, and

$$
\kappa(T)=\left(\frac{\pi}{6}\right)^{1/3}k_Bn^{2/3}
\sum_i v_i\left(\frac{T}{\Theta_i}\right)^2
\int_0^{\Theta_i/T}\frac{x^3e^x}{(e^x-1)^2}\,dx .
$$

The prefactor has lost its one half because the integral tends to $\frac12(\Theta_i/T)^2$ at high temperature.

To find the first correction, write $C/k_B=(x/2)^2/\sinh^2(x/2)$. Since $\sinh y=y(1+y^2/6+\ldots)$, the ratio $y^2/\sinh^2y$ is $1-y^2/3+\ldots$, so $C/k_B=1-x^2/12+\ldots$. With $X=\Theta_i/T$,

$$
\frac1{X^2}\int_0^X x\left(1-\frac{x^2}{12}\right)dx
=\frac12-\frac{X^2}{48}
=\frac12\left(1-\frac{X^2}{24}\right).
$$

Weighting the branches by their speeds gives

$$
\frac{\kappa(T)}{\kappa_{\min}}
=1-\frac{\sum_i v_i\Theta_i^2}{24T^2\sum_i v_i}+\ldots
$$

The cutoff is $k_D=17.00$ nm$^{-1}$, and the Debye temperatures are 779 K for the longitudinal branch and 416 K for each transverse branch. The correction is then $15955\ \text{K}^2/T^2$. It predicts that 95% of the limit is reached at 565 K; the full integral gives 550 K.

For linear branches, room temperature is therefore not yet high temperature. The threshold depends on the model: with the bent branches treated below the 95% point falls to about 330 to 360 K, and with the hopping rule it rises to about 640 K. The values that follow are for linear branches. At 300 K the integral gives 1.12 W/m/K, or 85% of the limit, and the explicit mode sum gives the same value to these digits. At 358 K, a warm operating temperature for electronics, the model gives 1.17 W/m/K. At 1000 K it gives 1.29 W/m/K.

The opposite limit scales differently. For $T\ll\Theta_i$ the upper end of the integral may be moved to infinity. Since $e^x/(e^x-1)^2=-d(e^x-1)^{-1}/dx$, integration by parts gives

$$
\int_0^\infty\frac{x^3e^x}{(e^x-1)^2}dx
=3\int_0^\infty\frac{x^2}{e^x-1}dx
=3\sum_{m=1}^{\infty}\frac{2}{m^3}=6\zeta(3),
$$

where $1/(e^x-1)=\sum_m e^{-mx}$ was used and $\zeta(3)=\sum_m m^{-3}$. With $\Theta_i=\hbar v_ik_D/k_B$ and $(\pi/6)^{1/3}n^{2/3}/k_D^2=1/(6\pi)$,

$$
\kappa(T)\to\frac{\zeta(3)k_B^3T^2}{\pi\hbar^2}\sum_i\frac1{v_i}.
$$

The density has disappeared because the cutoff is no longer reached, and slow branches now contribute more than fast ones. Cold solids should not be expected to follow this law: long sound waves can travel much farther than half a wavelength.

## How much depends on the assumptions?

The shortest half wavelength is $\pi/k_D=0.185$ nm, less than the mean atomic spacing $d=n^{-1/3}=0.229$ nm. Since a linear branch carries heat in proportion to $k\,dk$, the part with $\ell<d$ is $1-(0.185/0.229)^2\simeq0.35$ of the total. About a third of the conductivity comes from paths shorter than the spacing, so other microscopic pictures deserve a comparison.

**Hopping by one spacing.** Let energy move a mean distance $\ell=d$ in a mean time of half a period, $\tau=\pi/\omega$, before its direction is randomized. A random walk with steps $s$ at mean interval $\tau$ has diffusivity $\langle s^2\rangle/(6\tau)$. In the kinetic formula the steps are exponentially distributed, so $\langle s^2\rangle=2\ell^2$ and the diffusivity is $\ell^2/(3\tau)=d^2\omega/(3\pi)$. Steps of exactly $d$ give half as much, $d^2/(6\tau)$, whether they come at regular or at random intervals; the conductivity is then about 0.5 W/m/K. With the kinetic value a branch contributes

$$
\kappa_i=k_B\int_0^{k_D}\frac{k^2}{2\pi^2}\frac{d^2v_ik}{3\pi}\,dk
=\frac{k_Bd^2v_ik_D^4}{24\pi^3}
=\frac{k_Bn^{1/3}v_ik_D}{4\pi}.
$$

The last step uses $k_D^3=6\pi^2n$ and $d^2n=n^{1/3}$. The sum is 1.01 W/m/K. It still scales as $n^{2/3}$ times speed, because $k_D\propto n^{1/3}$.

**Bent branches.** Real branches flatten towards short wavelengths. A simple form is

$$
\omega=\frac{2}{\pi}v_ik_D\sin\frac{\pi k}{2k_D},
\qquad
\frac{d\omega}{dk}=v_i\cos\frac{\pi k}{2k_D}.
$$

It has the correct sound speed at small $k$ and zero group velocity at the cutoff. The two forms of the minimum-path assumption now differ. If $\ell=\lambda/2$ is kept, the integrand gains one cosine. With $q=k/k_D$, the conductivity is multiplied by

$$
2\int_0^1q\cos\frac{\pi q}{2}\,dq
=2\left[\frac2\pi-\frac2\pi\int_0^1\sin\frac{\pi q}{2}\,dq\right]
=\frac4\pi-\frac8{\pi^2}=0.463,
$$

which gives 0.61 W/m/K.

If instead $\tau=\pi/\omega$ is kept, $v^2\tau$ gains $\cos^2$ from the velocity and $(\pi q/2)/\sin(\pi q/2)$ from the lifetime. With $u=\pi q/2$ the factor is

$$
F=\pi\int_0^1\frac{q^2\cos^2(\pi q/2)}{\sin(\pi q/2)}dq
=\frac8{\pi^2}\int_0^{\pi/2}\left(\frac{u^2}{\sin u}-u^2\sin u\right)du .
$$

The second integral is $[-u^2\cos u+2u\sin u+2\cos u]_0^{\pi/2}=\pi-2$. For the first, integrate by parts with $\int du/\sin u=\ln\tan(u/2)$. The boundary terms vanish. Then use $\ln\tan(u/2)=-2\sum_{m\ \text{odd}}\cos(mu)/m$, which follows from the real part of $\sum_{m\ \text{odd}}z^m/m=\frac12\ln[(1+z)/(1-z)]$ at $z=e^{iu}$:

$$
\int_0^{\pi/2}\frac{u^2}{\sin u}du
=4\sum_{m\ \text{odd}}\frac1m\int_0^{\pi/2}u\cos(mu)\,du
=4\sum_{m\ \text{odd}}\left[\frac{\pi(-1)^{(m-1)/2}}{2m^2}-\frac1{m^3}\right].
$$

The alternating sum of $1/m^2$ is Catalan's constant $G$, and the sum of $1/m^3$ over odd $m$ is $7\zeta(3)/8$. Hence

$$
F=\frac8{\pi^2}\left[2\pi G-\frac72\zeta(3)-\pi+2\right]=0.329,
$$

and the conductivity is 0.43 W/m/K. Slow short-wavelength modes cost more here than under the fixed-path rule, because a lower group velocity also shortens the path.

**A longer life.** With linear branches, a lifetime of one full period doubles every path and gives 2.63 W/m/K. These alternatives run from 0.43 to 2.63 W/m/K, and combining them goes lower still: flights of exactly half a period on bent branches give 0.22 W/m/K. This is a range of model choices, not a statistical error bar, and its lower end shows that the Cahill value is no strict lower bound.

## A thin film in a memory capacitor

Consider a film of thickness $t=10$ nm between two electrodes. Paths longer than $t$ belong to $k<\pi/t$. In the high-temperature linear model they carry the fraction

$$
\frac{\int_0^{\pi/t}k\,dk}{\int_0^{k_D}k\,dk}
=\left(\frac{\pi}{k_Dt}\right)^2
=\left(\frac{0.185}{10}\right)^2\simeq0.03\%.
$$

Removing only these paths changes almost nothing, but boundaries also shorten the shorter paths. With $1/\ell_{\text{eff}}=1/\ell+1/t$ the loss is of order the heat-weighted mean of $\ell/t$, which is $2\pi/(k_Dt)$, and comes to 3.4%. This additive rule is an interpolation; for heat crossing a slab between absorbing walls the loss is nearer 4.4%, a resistance of about 0.35 m$^2$K/GW. The interfaces matter much more. Let each have a thermal conductance $G_i$ per area. The same flux $J$ crosses both interfaces and the film, so the temperature drops add:

$$
\Delta T=J\left(\frac1{G_i}+\frac t\kappa+\frac1{G_i}\right),
\qquad
\kappa_{\text{app}}=\frac{Jt}{\Delta T}
=\frac{t}{t/\kappa+2/G_i}.
$$

For a rough $G_i=200$ MW/m$^2$/K, the two interfaces contribute 10.00 m$^2$K/GW and the film contributes 7.62 m$^2$K/GW. The apparent conductivity is $10/17.62=0.57$ W/m/K. At fixed $\kappa$ and $G_i$, it grows in proportion to $t$ while $t\ll2\kappa/G_i\simeq13$ nm, and approaches $\kappa$ for much thicker films. Using the 358 K value of $\kappa$ instead of the limit lowers it slightly, to 0.54 W/m/K.

## Comparison with real hafnia

The chosen atomic density corresponds to 9.67 g/cm$^3$, close to the rough value of 10 g/cm$^3$ for dense hafnia, and the sound speeds are of a plausible size for a stiff, heavy oxide. Ferroelectric capacitor films can be polycrystalline and alloyed with zirconia, so their density and elastic constants can differ from these inputs. Well-ordered grains also break the half-period assumption: their vibrations can live longer, and each doubling of all lifetimes doubles the bulk $\kappa$ as long as the paths stay short against grain size and film thickness. The apparent conductivity of the film responds much less: with the interfaces assumed above, a first doubling raises it from 0.57 to 0.72 W/m/K, and it cannot exceed $tG_i/2=1.0$ W/m/K. For heat crossing the 10 nm film from one electrode to the other, the interfaces move the estimate from 1.31 to 0.57 W/m/K with the conductance assumed above. The value 1.3 W/m/K is the Cahill scale for these inputs when $T$ is well above room temperature. It is a model estimate that has not been tested here against a disordered structure or a measurement, and the alternatives above move it by a factor of two upward and by a factor of three or more downward. The numerical output lists the main values.

## Computed results

```
atomic density n: 8.30e+28 m^-3
longitudinal speed: 6000 m/s
transverse speed: 3200 m/s
speed sum v_L + 2 v_T: 12400 m/s
Boltzmann constant: 1.380649e-23 J/K
implied mass density of HfO2: 9.67 g/cm^3
n^(2/3): 1.9028e+19 m^-2
prefactor (1/2)(pi/6)^(1/3): 0.4030
cutoff wavenumber k_D: 17.00 nm^-1
shortest half wavelength: 0.185 nm
atomic spacing n^(-1/3): 0.229 nm
longitudinal Debye temperature: 779 K
transverse Debye temperature: 416 K
longitudinal part: 0.635 W/m/K
two transverse parts: 0.678 W/m/K
high-temperature minimum conductivity: 1.313 W/m/K
explicit mode sum, same limit: 1.312 W/m/K
number of wavevectors per branch in sum: 64000
model at 300 K: 1.117 W/m/K, 85.1 % of limit
model at 358 K: 1.168 W/m/K, 89.0 % of limit
model at 700 K: 1.271 W/m/K, 96.9 % of limit
model at 1000 K: 1.292 W/m/K, 98.4 % of limit
model at 2000 K: 1.308 W/m/K, 99.6 % of limit
explicit mode sum at 300 K: 1.116 W/m/K
first-correction coefficient: 15955 K^2
95 % of limit reached at: 550 K
95 % point from first correction: 565 K
bent branches, half-wavelength path, factor: 0.463
bent branches, half-wavelength path: 0.61 W/m/K
bent branches, half-period life, factor: 0.329
bent branches, half-period life: 0.43 W/m/K
hop of one spacing per half period: 1.01 W/m/K
lifetime of one full period: 2.63 W/m/K
formula units counted instead of atoms: 0.63 W/m/K
film thickness: 10 nm
heat share of paths longer than film: 0.034 %
interface conductance, each: 200 MW/m^2/K
film resistance: 7.62 m^2 K/GW
two-interface resistance: 10.00 m^2 K/GW
apparent film conductivity: 0.57 W/m/K
```
